Dear colleague,

The electron–positron vacuum around a bare tin nucleus carries a charge density, and this density is an odd function of the nuclear charge. I set this out for you as a worked problem, from the field operator down to the charge induced inside the nucleus.

## Problem

Model a bare Sn nucleus, $Z$ = 50, as a static, uniformly charged sphere with an assumed radius $R$ = 6.0 fm. All results below belong to this model. The nuclear charge density $\rho_N$ equals $\rho_0=3Ze/(4\pi R^3)$ for $r<R$ and vanishes outside.

Quantise the electron field in the potential of this sphere, which is the Furry picture. Leave out the coupling to the quantised photon field, so that the vacuum charge is that of one closed electron loop and does not act back on the modes.

I use SI units with $e>0$, so the electron has charge $q=-e$ and mass $m$. The constants are:

- $\alpha=e^2/(4\pi\varepsilon_0\hbar c)$, with $1/\alpha$ = 137.036;
- $mc^2$ = 511.00 keV;
- $\hbar c$ = 197.33 MeV fm;
- the reduced Compton wavelength $\lambda=\hbar/(mc)$ = 386.16 fm.

**(a)** Express the vacuum charge density as a sum over the Dirac eigenstates in the nuclear potential.

**(b)** Show that at fixed $R$ it is odd in $Z$.

**(c)** Derive its term linear in $Z\alpha$ for the sphere.

**(d)** From that term find the density at the centre, the induced charge inside the nucleus, the radial distribution, and the change in the potential energy of an electron at the centre.

## Solution

### (a) The mode sum

With $x=r/R$, the one-particle Hamiltonian is

$$H(Z)=H_0+V,\qquad H_0=c\,\boldsymbol\alpha\cdot\mathbf p+\beta mc^2,$$

$$V(r)=-\frac{Z\alpha\hbar c}{R}\times\begin{cases}(3-x^2)/2, & x\le 1,\\ 1/x, & x\ge 1.\end{cases}$$

The matrices $\boldsymbol\alpha=(\alpha_1,\alpha_2,\alpha_3)$ and $\beta$ are in the Dirac representation. The orthonormal eigenspinors obey $H\psi_n=E_n\psi_n$, and sums over $n$ include integrals over the two continua.

To define the vacuum I need the spectrum to split into positive and negative energies. Since

$$\frac1x-\frac{3-x^2}{2}=\frac{(1-x)^2(2+x)}{2x}\ge0,$$

we have $|V|\le|Z|\alpha\hbar c/r$ everywhere. Hardy's inequality in three dimensions, $\|\psi/r\|\le(2/\hbar)\|\mathbf p\psi\|$, together with $H_0^2=c^2p^2+m^2c^4$, gives $\|V\psi\|\le2|Z|\alpha\|H_0\psi\|$. For $2|Z|\alpha<1$ it follows that

$$\|H\psi\|\ge(1-2|Z|\alpha)\,mc^2\,\|\psi\|.$$

For tin $2Z\alpha$ = 0.730, so every level has $|E_n|\ge$ 138 keV. No level reaches zero while the nuclear charge is raised from zero to $Ze$, or lowered to $-Ze$.

Now expand the field as

$$\hat\psi(\mathbf r,t)=\sum_{E_n>0}a_n\psi_n(\mathbf r)\,e^{-iE_nt/\hbar}+\sum_{E_n<0}b_n^\dagger\psi_n(\mathbf r)\,e^{-iE_nt/\hbar}.$$

Here $\{a_n,a_l^\dagger\}=\{b_n,b_l^\dagger\}=\delta_{nl}$, and all other anticommutators vanish. The vacuum is defined by $a_n|0\rangle=b_n|0\rangle=0$. It has all the bound electron levels empty, as a bare nucleus requires.

The symmetrised current is $j^\mu=(qc/2)[\hat{\bar\psi}\gamma^\mu,\hat\psi]$, with $\gamma^0=\beta$. Its time component gives the charge density operator

$$\hat\rho=\frac{j^0}{c}=\frac q2\sum_{\sigma=1}^4\left(\hat\psi_\sigma^\dagger\hat\psi_\sigma-\hat\psi_\sigma\hat\psi_\sigma^\dagger\right),$$

where $\sigma$ labels the spinor components. In the vacuum the first product contributes through $\langle0|b_nb_l^\dagger|0\rangle=\delta_{nl}$, and the second through $\langle0|a_na_l^\dagger|0\rangle=\delta_{nl}$. The time factors cancel, and with $|\psi_n|^2=\psi_n^\dagger\psi_n$ the density $\rho=\langle0|\hat\rho|0\rangle$ is

$$\rho(\mathbf r;Z)=\frac q2\left(\sum_{E_n<0}|\psi_n|^2-\sum_{E_n>0}|\psi_n|^2\right)=\frac e2\sum_n\operatorname{sgn}(E_n)\,|\psi_n(\mathbf r)|^2. \tag{1}$$

Each $|\psi_n|^2$ is an inverse volume, so $\rho$ is a charge per volume.

The two sums diverge separately. I define Eq. (1) by Pauli–Villars regularisation: the same expression for heavy auxiliary masses is added, with coefficients independent of $Z$, before the summation is carried out. Charge renormalisation then removes a term proportional to $\rho_N$, and the auxiliary masses are sent to infinity.

### (b) Oddness in Z

Take the unitary matrix $U=i\beta\alpha_2$. In the Dirac representation $\alpha_2$ is imaginary, while $\alpha_1$, $\alpha_3$ and $\beta$ are real. The four matrices anticommute with one another, and therefore

$$U\alpha_j^*U^{-1}=\alpha_j,\qquad U\beta^*U^{-1}=-\beta.$$

Complex conjugation reverses $\mathbf p=-i\hbar\nabla$ and leaves the real potential unchanged. At fixed $R$ the potential is proportional to $Z$, so

$$U\,H(Z)^*\,U^{-1}=-c\,\boldsymbol\alpha\cdot\mathbf p-\beta mc^2+V=-H(-Z). \tag{2}$$

Conjugate the equation $H(Z)\psi_n=E_n\psi_n$ and multiply it by $U$. The charge-conjugate spinor $\psi_n^c=U\psi_n^*$ then satisfies

$$H(-Z)\,\psi_n^c=-E_n\psi_n^c,\qquad|\psi_n^c(\mathbf r)|^2=|\psi_n(\mathbf r)|^2.$$

This maps the eigenstates for $Z$ one to one onto those for $-Z$. Each term of Eq. (1) keeps its density and changes the sign of its energy. Hence

$$\rho(\mathbf r;-Z)=-\rho(\mathbf r;Z). \tag{3}$$

The argument holds for each auxiliary mass, and the renormalisation term is linear in $Z$. Equation (3) thus holds for the renormalised density as well. At $Z=0$ it says that the free vacuum is uncharged at every point.

Treat $Z$ as a continuous parameter and expand $\rho$ as a formal power series in the potential. By Eq. (3) each even coefficient equals its own negative and vanishes, which leaves

$$\rho(\mathbf r;Z)=e\left[Z\alpha\,f_1(r)+(Z\alpha)^3f_3(r)+(Z\alpha)^5f_5(r)+\dots\right]. \tag{4}$$

The functions $f_j$ are inverse volumes that depend on $R$ and $\lambda$ but not on $Z$. This is Furry's theorem for the loop in a static potential.

### (c) The linear term

Call the first term of Eq. (4) $\rho^{(1)}$. By completeness, the sum of $|\psi_n|^2$ over all states does not depend on $V$. The two sums in Eq. (1) therefore change by opposite amounts, and $\rho^{(1)}=-e\,\delta n$, where $\delta n$ is the first-order change of the negative-energy sum.

In first-order perturbation theory the admixtures among negative-energy states cancel in pairs. In terms of free states, what remains is

$$\delta n(\mathbf r)=-\sum_{E_n<0}\;\sum_{E_l>0}\frac{\psi_n^\dagger(\mathbf r)\psi_l(\mathbf r)\,\langle l|V|n\rangle+\text{c.c.}}{E_l-E_n}.$$

Consider one Fourier component $V_{\mathbf k}$ and put $\boldsymbol\kappa=\lambda\mathbf k$. It connects the momenta $mc\,\mathbf u$ and $mc\,\mathbf u'$, where $\mathbf u'=\mathbf u+\boldsymbol\kappa$. In units of $mc^2$ the two energies are $-\omega$ and $\omega'$, with $\omega=\sqrt{1+u^2}$ and $\omega'=\sqrt{1+u'^2}$. The complex-conjugate term doubles the result:

$$\delta n_{\mathbf k}=-\frac{X(\kappa)}{mc^2\lambda^3}\,V_{\mathbf k},\qquad X(\kappa)=2\int\frac{d^3u}{(2\pi)^3}\,\frac{T}{\omega+\omega'}.$$

The spin sum $T$ follows from the free projectors $P_\pm(\mathbf u)=\tfrac12[1\pm(\boldsymbol\alpha\cdot\mathbf u+\beta)/\omega]$:

$$T=\operatorname{tr}\left[P_+(\mathbf u')P_-(\mathbf u)\right]=1-\frac{1+\mathbf u\cdot\mathbf u'}{\omega\omega'}=\frac{\kappa^2-D^2}{2\omega\omega'},$$

where $D=\omega'-\omega$. With $W=\omega+\omega'$, integration over the azimuth about $\boldsymbol\kappa$ gives $d^3u=(\pi\omega\omega'/\kappa)\,dW\,dD$.

The virtual pair has squared invariant mass $s=W^2-\kappa^2\ge4$. In its rest frame each particle moves with speed $v=\sqrt{1-4/s}$ in units of $c$. Boosting back to the frame of the nucleus gives the range $|D|\le\kappa v$. Using $dW/W=ds/[2(s+\kappa^2)]$, we find

$$X=\frac{1}{8\pi^2\kappa}\int\frac{dW}{W}\int_{-\kappa v}^{\kappa v}(\kappa^2-D^2)\,dD=\frac{\kappa^2}{24\pi^2}\int_4^\infty\frac{v(3-v^2)}{s+\kappa^2}\,ds.$$

Poisson's equation gives $V_{\mathbf k}=-e\rho_{N,\mathbf k}/(\varepsilon_0k^2)$. The dimensional factors combine into the pure number $e^2/(\varepsilon_0mc^2\lambda)=4\pi\alpha$, so before renormalisation

$$\rho^{(1)}_{\mathbf k}=-\frac{\alpha}{6\pi}\,\rho_{N,\mathbf k}\int_4^\infty\frac{v(3-v^2)}{s+\kappa^2}\,ds.$$

The logarithmic divergence sits in the value of the integral at $\kappa=0$, which multiplies $\rho_N$ by a constant. I absorb this constant by defining $Ze$ as the charge that you measure from far away. That replaces $1/(s+\kappa^2)$ by $-\kappa^2/[s(s+\kappa^2)]$. After this subtraction the contribution of an auxiliary mass vanishes at fixed $k$ as that mass goes to infinity.

Substituting $s=4t^2$ gives the Uehling density,

$$\rho^{(1)}_{\mathbf k}=\frac{2\alpha}{3\pi}\int_1^\infty dt\,w(t)\,\frac{k^2}{k^2+\mu^2}\,\rho_{N,\mathbf k}, \tag{5}$$

$$w(t)=\left(1+\frac1{2t^2}\right)\frac{\sqrt{t^2-1}}{t^2},\qquad\mu=\frac{2t}{\lambda}.$$

To return to position space, let $Y$ solve $(-\nabla^2+\mu^2)Y=\rho_N/\varepsilon_0$. The factor $k^2\rho_{N,\mathbf k}/(k^2+\mu^2)$ is then the transform of

$$-\varepsilon_0\nabla^2Y=\rho_N-\varepsilon_0\mu^2Y\equiv\rho_0\,g.$$

Put $y=\mu R=at$, with $a=2R/\lambda$. Inside the sphere the regular solution $Y$ is the constant $\rho_0/(\varepsilon_0\mu^2)$ plus a multiple of $\sinh(yx)/x$. Outside, the decaying solution is a multiple of $e^{-yx}/x$. Matching $Y$ and its slope at $x=1$ gives

$$g(x,y)=\begin{cases}(1+y)\,e^{-y}\,\dfrac{\sinh yx}{yx}, & x<1,\\[2ex] -(y\cosh y-\sinh y)\,\dfrac{e^{-yx}}{yx}, & x>1,\end{cases}$$

and the density is

$$\rho^{(1)}(r)=\frac{2\alpha}{3\pi}\,\rho_0\int_1^\infty w(t)\,g(x,at)\,dt. \tag{6}$$

Since $y\cosh y>\sinh y$ for $y>0$, the induced density is positive inside the nucleus and negative outside it.

The induced charge within radius $r$ follows from $h(x,y)=3\int_0^x x'^2g(x',y)\,dx'$. With $x_<=\min(x,1)$ and $x_>=\max(x,1)$,

$$Q(r)=\frac{2\alpha}{3\pi}\,Ze\int_1^\infty w(t)\,h(x,at)\,dt, \tag{7}$$

$$h(x,y)=\frac{3}{y^3}\,(1+yx_>)\,e^{-yx_>}\left(yx_<\cosh yx_<-\sinh yx_<\right).$$

As $x\to\infty$, $h$ vanishes, so the total induced charge is zero.

At the sharp surface $g$ tends to $\pm1/2$ for large $y$, while $w$ falls as $1/t$. The density (6) therefore diverges logarithmically on either side of $r=R$. The charge $Q(R)$ is finite, because $h(1,y)$ falls as $3/(2y)$.

Finally, $Y$ is the electrostatic potential of the density $\rho_0g$, and its central value is $Y(0)=\rho_0R^2[1-(1+y)e^{-y}]/(\varepsilon_0y^2)$. With $e\rho_0R^2/\varepsilon_0=3Z\alpha\hbar c/R$, the potential energy of an electron at the centre changes by

$$\delta V(0)=-\frac{2\alpha}{3\pi}\,\frac{3Z\alpha\hbar c}{R}\,J_V,\qquad J_V=\int_1^\infty w(t)\,\frac{1-(1+at)e^{-at}}{(at)^2}\,dt. \tag{8}$$

### (d) Numbers for tin

The data give $Z\alpha$ = 0.3649, $a$ = 0.03108 and $2\alpha/(3\pi)$ = 0.001549. The dimensional scales are $\rho_0$ = 0.05526 $e$/fm³ and $Z\alpha\hbar c/R$ = 12.00 MeV.

Numerical quadrature gives the three pure numbers that we need:

- $J_0=\int_1^\infty w(t)(1+at)e^{-at}\,dt$ = 3.754, for Eq. (6) at the centre;
- $J_Q=\int_1^\infty w(t)\,h(1,at)\,dt$ = 4.394, for Eq. (7) at the surface;
- $J_V$ = 1.639, for Eq. (8).

The central density is

$\rho^{(1)}(0)$ = 0.001549 × 0.05526 $e$/fm³ × 3.754 = **3.21 × 10⁻⁴ $e$/fm³**.

The induced charge inside the nucleus is

$Q(R)$ = 0.001549 × 50 $e$ × 4.394 = **0.340 $e$**,

which is 0.680 % of the nuclear charge. The change in the electron's potential energy at the centre is

$\delta V(0)$ = −0.001549 × 3 × 12.00 MeV × 1.639 = **−91.4 keV**.

It deepens the well, whose unperturbed central value is $V(0)$ = −18.0 MeV, by 0.508 %.

Equations (6) and (7) give the radial distribution:

| $r/R$ | $r$ (fm) | $\rho^{(1)}$ ($e$/fm³) | $Q(r)$ ($e$) |
|---|---|---|---|
| 0 | 0 | 3.21 × 10⁻⁴ | 0 |
| 0.5 | 3 | 3.34 × 10⁻⁴ | 0.0371 |
| 1 | 6 | divergent | 0.340 |
| 2 | 12 | −4.21 × 10⁻⁶ | 0.243 |
| 10 | 60 | −2.72 × 10⁻⁸ | 0.115 |
| 100 | 600 | −3.94 × 10⁻¹² | 0.00306 |

Because the total vanishes, the induced charge beyond a radius $r$ is $-Q(r)$. Of the negative cloud that compensates $Q(R)$, you will thus find 33.8 % beyond 60 fm and 0.90 % beyond 600 fm.

By Eq. (3), a sphere of the same radius and charge $-Ze$ reverses every density and charge in the table, so it holds an induced charge of −0.340 $e$. By Eq. (4), the values calculated here at first order are also correct through second order in $Z\alpha$. The first term left out is the cubic one, whose ratio to the linear density is $(Z\alpha)^2f_3/f_1$, with $(Z\alpha)^2$ = 0.133 for tin.

With best regards,

Your colleague in theory